# Nonlocal Band-to-Band Tunnelling on a One-Dimensional Band Profile: a program that tests the result

```python
"""Nonlocal band-to-band tunnelling on a one-dimensional band profile.

Result under test: for midgap energy U(x) falling from a p side to an n side,
  N(E) = (f_v-f_c) (2/h) exp(-2S) (1-exp(-L km^2)) / (4 pi L)
is the tunnelling rate per area and energy, S = int kappa dx, L = int dx/kappa,
kappa = sqrt(half^2-(E-U)^2)/hv between the turning points E-U = -half, +half.
half: half the gap; hv: hbar times band velocity; km: largest transverse
wavevector that propagates on both sides. Holes are deposited at the valence
turning point and electrons at the conduction turning point.
Units: nm, eV, s; forces in eV/nm. Energy zero: valence edge of neutral p side.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical inputs, regime of InGaAs lattice-matched to InP
GAP, MASS, HEAVY, EPS_R = 0.75, 0.045, 0.45, 14.0
ACCEPTORS = DONORS = 5e18 * 1e-21            # nm^-3
TEMPERATURE, BIAS = 300.0, 0.5
VELOCITY_CM_S, CONTACT_OHM_CM2 = 1e7, 1e-7   # rough drift speed, contact

HB2M = sc.hbar**2 / sc.m_e / sc.e * 1e18     # hbar^2/m0 in eV nm^2
H_EV = sc.h / sc.e
HBAR_EV = sc.hbar / sc.e
KT = sc.k * TEMPERATURE / sc.e
COULOMB = sc.e / sc.epsilon_0 * 1e9 / EPS_R  # e^2/eps in eV nm
TO_A_CM2 = sc.e * 1e14
K = np.linspace(0, 3, 401)
K_WEIGHT = K**2 / np.pi**2 * (K[1] - K[0])   # includes two spins


def filling(level, kinetic_list):
    """Carrier density and its derivative; level = Fermi level into the band."""
    level = np.atleast_1d(level)[:, None]
    density, slope = 0.0, 0.0
    for kinetic in kinetic_list:
        occ = expit((level - kinetic) / KT)
        density = density + occ @ K_WEIGHT
        slope = slope + (occ * (1 - occ)) @ K_WEIGHT / KT
    return density, slope


def make_junction(bias, gap=GAP, mass=MASS):
    """Depletion-approximation profile with Fermi-Dirac neutral regions."""
    half = gap / 2
    hv = np.sqrt(HB2M * gap / (2 * mass))
    light = np.sqrt(half**2 + (hv * K)**2) - half
    heavy = HB2M * K**2 / (2 * HEAVY)

    def electrons(level):
        return filling(level, [light])

    def holes(level):
        return filling(level, [heavy, light])

    xi_n = brentq(lambda s: electrons(s)[0][0] - DONORS, -0.5, 1.0)
    xi_p = brentq(lambda s: holes(s)[0][0] - ACCEPTORS, -0.5, 1.0)
    bending = gap + xi_n + xi_p + bias
    width = np.sqrt(2 * bending * (1 / ACCEPTORS + 1 / DONORS) / COULOMB)
    xp = width * DONORS / (ACCEPTORS + DONORS)
    xn = width - xp

    def midgap(x):
        left = half - COULOMB * ACCEPTORS * np.clip(x + xp, 0, xp)**2 / 2
        right = half - bending + COULOMB * DONORS * np.clip(xn - x, 0, xn)**2 / 2
        return np.where(np.asarray(x) < 0, left, right)

    return SimpleNamespace(half=half, hv=hv, xi_n=xi_n, xi_p=xi_p, xp=xp, xn=xn,
                           bending=bending, width=width, midgap=midgap,
                           fermi_p=-xi_p, fermi_n=-xi_p - bias, bias=bias,
                           electrons=electrons, holes=holes,
                           left=half, right=half - bending)


def mesh_path(energy, x, U, half, hv):
    """Turning points, S and L on a piecewise linear profile."""
    w = energy - U
    slope = np.diff(w) / np.diff(x)
    slope = np.where(slope > 1e-9, slope, np.inf)
    inside = np.clip(w, -half, half)
    angle = np.arcsin(inside / half)
    area = 0.5 * (inside * np.sqrt(half**2 - inside**2) + half**2 * angle)
    return (np.interp(-half, w, x), np.interp(half, w, x),
            np.sum(np.diff(area) / slope) / hv, hv * np.sum(np.diff(angle) / slope))


def cutoff_k2(energy, d):
    nearest = min((energy - d.left)**2, (energy - d.right)**2)
    return (nearest - d.half**2) / d.hv**2


def occupation(energy, d):
    return expit((d.fermi_p - energy) / KT) - expit((d.fermi_n - energy) / KT)


def spectral_rate(energy, d, S, L):
    transverse = (1 - np.exp(-L * cutoff_k2(energy, d))) / (4 * np.pi * L)
    return occupation(energy, d) * 2 / H_EV * np.exp(-2 * S) * transverse


def tunnel(d, x, U, bins):
    """Run the algorithm; returns flux and hole and electron generation."""
    bottom, top = d.right + d.half, d.left - d.half
    step = (top - bottom) / bins
    energies = bottom + (np.arange(bins) + 0.5) * step
    paths = np.array([mesh_path(E, x, U, d.half, d.hv) for E in energies])
    rates = np.array([spectral_rate(E, d, p[2], p[3]) * step
                      for E, p in zip(energies, paths)])
    spacing = x[1] - x[0]
    generation = []
    for ends in (paths[:, 0], paths[:, 1]):
        cell = np.clip(np.searchsorted(x, ends) - 1, 0, len(x) - 2)
        fraction = (ends - x[cell]) / spacing
        g = np.zeros(len(x))
        np.add.at(g, cell, (1 - fraction) * rates / spacing)
        np.add.at(g, cell + 1, fraction * rates / spacing)
        generation.append(g)
    return rates.sum(), generation[0], generation[1]


def device_mesh(d):
    x = np.linspace(-d.xp - 2, d.xn + 2, 351)
    return x, d.midgap(x)


GAUSS_T, GAUSS_W = np.polynomial.legendre.leggauss(80)


def quadrature_path(energy, d, M):
    """Same quantities from root finding and quadrature on the smooth profile."""
    xl = brentq(lambda x: energy - float(d.midgap(x)) + M, -d.xp, d.xn)
    xr = brentq(lambda x: energy - float(d.midgap(x)) - M, -d.xp, d.xn)
    t = GAUSS_T * np.pi / 2
    x = (xl + xr) / 2 + (xr - xl) / 2 * np.sin(t)
    dx = (xr - xl) / 2 * np.cos(t) * GAUSS_W * np.pi / 2
    kappa = np.sqrt(np.maximum(M**2 - (energy - d.midgap(x))**2, 1e-18)) / d.hv
    return xl, xr, np.sum(kappa * dx), np.sum(dx / kappa)


def wave_transmission(energy, M, U_slices, h, hv):
    """Transmission of the two-band wave equation, slice by slice."""
    def spinor_ratio(w):
        return np.sqrt((w - M) / (w + M))
    r_left = spinor_ratio(energy - U_slices[0])
    r_right = spinor_ratio(energy - U_slices[-1])
    a = np.ones_like(r_right) + 0j
    c = -1j * r_right
    for U in U_slices[::-1]:
        w = energy - U
        z = np.sqrt(w * w - M * M + 0j) * h / hv + 1e-12
        cosine, sine = np.cos(z).real, (np.sin(z) / z).real * h / hv
        a, c = cosine * a + sine * (w + M) * c, cosine * c - sine * (w - M) * a
    incoming = (a + 1j * c / r_left) / 2
    return r_right / (r_left * np.abs(incoming)**2)


def poisson_profile(d):
    """Nonlinear Poisson solution with mobile carriers, flat quasi-Fermi levels."""
    x = np.linspace(-40, 40, 801)
    h = x[1] - x[0]
    doping = np.where(x < 0, -ACCEPTORS, DONORS)
    doping[np.abs(x) < 1e-6] = (DONORS - ACCEPTORS) / 2
    U = np.array(d.midgap(x), dtype=float)
    converged = False
    for _ in range(100):
        n, dn = d.electrons(d.fermi_n - U - d.half)
        p, dp = d.holes(U - d.half - d.fermi_p)
        residual = (U[2:] - 2 * U[1:-1] + U[:-2]) / h**2 \
            - COULOMB * (p - n + doping)[1:-1]
        off = np.full(len(x) - 2, 1 / h**2)
        diagonal = -2 / h**2 - COULOMB * (dp + dn)[1:-1]
        step = solve_banded((1, 1), np.array([off, diagonal, off]), -residual)
        U[1:-1] += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-9:
            converged = True
            break
    assert converged
    return x, U


d = make_junction(BIAS)
x, U = device_mesh(d)
half, hv = d.half, d.hv

# Bulk Hamiltonian: decay constant in the gap, and band-edge mass
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]


def bulk(kx, ky, kz):
    H = half * np.kron(pauli[2], np.eye(2)).astype(complex)
    for k, s in zip((kx, ky, kz), pauli):
        H = H + hv * k * np.kron(pauli[0], s)
    return H


w_test, ky, kz = 0.17, 0.11, 0.23
M_test = np.sqrt(half**2 + hv**2 * (ky**2 + kz**2))
levels = np.linalg.eigvals(bulk(1j * np.sqrt(M_test**2 - w_test**2) / hv, ky, kz))
assert np.allclose(np.sort(levels.real), [-w_test, -w_test, w_test, w_test], atol=1e-6)
dk = 1e-3
curvature = 2 * (np.linalg.eigvalsh(bulk(dk, 0, 0))[-1] - half) / dk**2
assert abs(HB2M / curvature / MASS - 1) < 1e-3

# Segment sums against quadrature on the smooth profile
E_PATH, E_EDGE = -0.30, -0.02
for energy in (E_PATH, -0.12, -0.5):
    m, q = mesh_path(energy, x, U, half, hv), quadrature_path(energy, d, half)
    assert max(abs(m[0] - q[0]), abs(m[1] - q[1])) < 0.01
    assert abs(m[2] / q[2] - 1) < 2e-3 and abs(m[3] / q[3] - 1) < 5e-3
xv, xc, S, L = mesh_path(E_PATH, x, U, half, hv)

# Uniform field: wave equation against closed forms
F_RAMP, h_ramp = 0.1, 0.025
ramp_x = np.arange(-23, 23, h_ramp) + h_ramp / 2
ramp_U = np.clip(-F_RAMP * ramp_x, -6 * half, 6 * half)
k_step = 1 / 60
k_ramp = (np.arange(60) + 0.5) * k_step
T_zero = wave_transmission(0.0, np.array([half]), ramp_U, h_ramp, hv)[0]
T_formula = np.exp(-np.pi * half**2 / (hv * F_RAMP))
assert abs(T_zero / T_formula - 1) < 0.01
T_ramp = wave_transmission(0.0, np.sqrt(half**2 + (hv * k_ramp)**2),
                           ramp_U, h_ramp, hv)
G_wave = F_RAMP * 2 / H_EV * np.sum(k_ramp * T_ramp) * k_step / (2 * np.pi)
G_formula = F_RAMP**2 / (4 * np.pi**3 * HBAR_EV * hv) * T_formula
assert abs(G_wave / G_formula - 1) < 0.015


# Transverse sum with the action recomputed at every transverse wavevector
def explicit_transverse(energy, points=150):
    step = np.sqrt(cutoff_k2(energy, d)) / points
    ks = (np.arange(points) + 0.5) * step
    actions = np.array([quadrature_path(energy, d, np.sqrt(half**2 + (hv * k)**2))[2]
                        for k in ks])
    return np.sum(ks * np.exp(-2 * actions)) * step / (2 * np.pi)


def gaussian_transverse(energy, cut=True):
    _, _, s, l = quadrature_path(energy, d, half)
    factor = 1 - np.exp(-l * cutoff_k2(energy, d)) if cut else 1.0
    return np.exp(-2 * s) * factor / (4 * np.pi * l)


ratio_mid = gaussian_transverse(E_PATH) / explicit_transverse(E_PATH)
explicit_edge = explicit_transverse(E_EDGE)
ratio_edge = gaussian_transverse(E_EDGE) / explicit_edge
ratio_edge_uncut = gaussian_transverse(E_EDGE, False) / explicit_edge
assert abs(ratio_mid - 1) < 0.1
assert abs(ratio_edge - 1) < abs(ratio_edge_uncut - 1)

# Deposition against the continuous densities, total and separation
flux, G_hole, G_electron = tunnel(d, x, U, 1500)
for G, edge in ((G_hole, -half), (G_electron, half)):
    place = xv if edge < 0 else xc
    node = np.argmin(np.abs(x - place))
    energy = U[node] + edge
    _, _, s, l = quadrature_path(energy, d, half)
    force = -(d.midgap(x[node] + 1e-3) - d.midgap(x[node] - 1e-3)) / 2e-3
    assert abs(G[node] / (spectral_rate(energy, d, s, l) * force) - 1) < 0.01
window = d.bending - GAP
E_gauss = -window / 2 + window / 2 * GAUSS_T
q_paths = [quadrature_path(E, d, half) for E in E_gauss]
q_rates = np.array([spectral_rate(E, d, p[2], p[3])
                    for E, p in zip(E_gauss, q_paths)]) * GAUSS_W * window / 2
q_separation = np.sum(q_rates * [p[1] - p[0] for p in q_paths]) / q_rates.sum()
hole_centre = np.sum(x * G_hole) / G_hole.sum()
electron_centre = np.sum(x * G_electron) / G_electron.sum()
separation = electron_centre - hole_centre
assert abs(flux / q_rates.sum() - 1) < 5e-3
assert abs(separation - q_separation) < 0.03

# Whole device current from the wave equation (no semiclassical step)
h_wave = 0.05
wave_x = np.arange(-d.xp - 1, d.xn + 1, h_wave) + h_wave / 2
E_wave = (-window + (np.arange(80) + 0.5) * window / 80)[:, None]
t = ((np.arange(50) + 0.5) / 50)[None, :]
km2 = np.array([cutoff_k2(E, d) for E in E_wave[:, 0]])[:, None]
T_wave = wave_transmission(E_wave, np.sqrt(half**2 + hv**2 * km2 * t**2),
                           d.midgap(wave_x), h_wave, hv)
transverse_wave = np.sum(T_wave * km2 * 2 * t / 50, axis=1) / (4 * np.pi)
flux_wave = np.sum(occupation(E_wave[:, 0], d) * transverse_wave) \
    * 2 / H_EV * window / 80
# Semiclassical error is largest near the window edges, hence the wide bound
assert 0.8 < flux / flux_wave < 1.25


def local_flux(dev):
    fine = np.linspace(-dev.xp, dev.xn, 4001)
    F = np.maximum(-np.gradient(dev.midgap(fine), fine), 1e-4)
    G = F**2 / (4 * np.pi**3 * HBAR_EV * dev.hv) \
        * np.exp(-np.pi * dev.half**2 / (dev.hv * F))
    return G.sum() * (fine[1] - fine[0])


# Mobile charge: Poisson profile, checked by the first integral of the field
px, pU = poisson_profile(d)
centre = len(px) // 2
F_poisson = -(pU[centre + 1] - pU[centre - 1]) / (px[centre + 1] - px[centre - 1])
levels_U = pU[centre] + (np.arange(400) + 0.5) / 400 * (d.left - pU[centre])
charge = ACCEPTORS - d.holes(levels_U - half - d.fermi_p)[0] \
    + d.electrons(d.fermi_n - levels_U - half)[0]
F_integral = np.sqrt(2 * COULOMB * charge.mean() * (d.left - pU[centre]))
assert abs(F_poisson / F_integral - 1) < 0.015
flux_poisson = tunnel(d, px, pU, 800)[0]

# Sensitivities; the narrowed gap keeps the band velocity
narrow = make_junction(BIAS, GAP - 0.05, MASS * (GAP - 0.05) / GAP)
flux_narrow = tunnel(narrow, *device_mesh(narrow), 800)[0]
heavier = make_junction(BIAS, GAP, 1.1 * MASS)
flux_heavier = tunnel(heavier, *device_mesh(heavier), 800)[0]
F_end = -(d.midgap(xc + 1e-3) - d.midgap(xc - 1e-3)) / 2e-3
k_fine = np.linspace(0, 1.5, 3001)
weight = k_fine * np.exp(-L * k_fine**2)
end_shift = np.sum(weight * (np.sqrt(half**2 + (hv * k_fine)**2) - half)) \
    / weight.sum() / F_end
J = flux * TO_A_CM2
assert window < GAP

print(f"gap {GAP} eV, light mass {MASS} m0, heavy-hole mass {HEAVY} m0")
print(f"relative permittivity {EPS_R}, temperature {TEMPERATURE} K, kT {KT:.5f} eV")
print(f"doping each side {DONORS*1e21:.1e} cm^-3, reverse bias {BIAS} V")
print(f"hbar*v {hv:.4f} eV nm")
print(f"n side: Fermi level above conduction edge {d.xi_n:.4f} eV")
print(f"p side: Fermi level below valence edge {d.xi_p:.4f} eV")
print(f"band bending {d.bending:.4f} eV, energy window {window:.4f} eV")
print(f"depletion width {d.width:.2f} nm")
print(f"peak field, depletion profile {COULOMB*DONORS*d.xn*10:.3f} MV/cm")
print(f"mesh spacing {x[1]-x[0]:.4f} nm, energy bins 1500")
print(f"path at E = {E_PATH} eV: x_v {xv:.3f} nm, x_c {xc:.3f} nm")
print(f"  path length {xc-xv:.3f} nm, S {S:.4f}, exp(-2S) {np.exp(-2*S):.4e}")
print(f"  L {L:.3f} nm^2, km^2 {cutoff_k2(E_PATH, d):.4f} nm^-2")
print(f"  occupation difference {occupation(E_PATH, d):.5f}")
print(f"  N(E) {spectral_rate(E_PATH, d, S, L):.4e} per eV s nm^2")
print(f"uniform 1 MV/cm: T formula {T_formula:.4e}, wave equation {T_zero:.4e}")
print(f"  G formula {G_formula*1e21:.4e}, wave {G_wave*1e21:.4e} cm^-3 s^-1")
print(f"Gaussian/explicit transverse sum at {E_PATH} eV: {ratio_mid:.4f}")
print(f"  at {E_EDGE} eV: with cutoff {ratio_edge:.4f}, without {ratio_edge_uncut:.4f}")
print(f"peak hole generation {G_hole.max()*1e21:.3e} cm^-3 s^-1"
      f" at x = {x[G_hole.argmax()]:.2f} nm")
print(f"peak electron generation {G_electron.max()*1e21:.3e} cm^-3 s^-1"
      f" at x = {x[G_electron.argmax()]:.2f} nm")
print(f"mean positions: holes {hole_centre:.3f} nm, electrons {electron_centre:.3f} nm")
print(f"mean separation: deposited {separation:.3f} nm, quadrature {q_separation:.3f} nm")
print(f"current density, algorithm {J:.4e} A/cm^2")
print(f"current density, quadrature {q_rates.sum()*TO_A_CM2:.4e} A/cm^2")
print(f"current density, wave equation {flux_wave*TO_A_CM2:.4e} A/cm^2")
print(f"algorithm/wave equation {flux/flux_wave:.4f}")
print("reverse bias (V), nonlocal J, local-field J (A/cm^2):")
for bias in (-0.1, 0.0, 0.1, 0.3, 0.5):
    dev = make_junction(bias)
    sweep = tunnel(dev, *device_mesh(dev), 500)[0] * TO_A_CM2
    print(f"  {bias:5.2f}  {sweep:11.3e}  {local_flux(dev)*TO_A_CM2:11.3e}")
print(f"mean field over the two mesh cells at the junction, mobile charge {F_poisson*10:.3f} MV/cm")
print(f"J with mobile charge {flux_poisson*TO_A_CM2:.4e} A/cm^2,"
      f" ratio {flux_poisson/flux:.3f}")
print(f"J ratio for gap lower by 0.05 eV {flux_narrow/flux:.3f}")
print(f"J ratio for light masses higher by 10 percent {flux_heavier/flux:.3f}")
print(f"mean endpoint shift from transverse momentum {end_shift:.3f} nm")
print(f"generated/dopant charge at {VELOCITY_CM_S:.0e} cm/s:"
      f" {flux/(VELOCITY_CM_S*1e7*DONORS):.2e}")
print(f"drop across {CONTACT_OHM_CM2:.0e} ohm cm^2 contact {J*CONTACT_OHM_CM2*1e3:.3f} mV")
print(f"largest band-edge energy gain after tunnelling {window:.3f} eV, gap {GAP} eV")
print("tests ok")
```

Printed output:

```
gap 0.75 eV, light mass 0.045 m0, heavy-hole mass 0.45 m0
relative permittivity 14.0, temperature 300.0 K, kT 0.02585 eV
doping each side 5.0e+18 cm^-3, reverse bias 0.5 V
hbar*v 0.7969 eV nm
n side: Fermi level above conduction edge 0.1837 eV
p side: Fermi level below valence edge -0.0059 eV
band bending 1.4278 eV, energy window 0.6778 eV
depletion width 29.73 nm
peak field, depletion profile 0.961 MV/cm
mesh spacing 0.0964 nm, energy bins 1500
path at E = -0.3 eV: x_v -5.229 nm, x_c 4.051 nm
  path length 9.279 nm, S 3.3287, exp(-2S) 1.2845e-03
  L 32.757 nm^2, km^2 0.4961 nm^-2
  occupation difference 0.99944
  N(E) 1.5082e+09 per eV s nm^2
uniform 1 MV/cm: T formula 3.9107e-03, wave equation 3.9104e-03
  G formula 6.0116e+29, wave 6.0238e+29 cm^-3 s^-1
Gaussian/explicit transverse sum at -0.3 eV: 1.0217
  at -0.02 eV: with cutoff 1.0314, without 1.4423
peak hole generation 1.045e+29 cm^-3 s^-1 at x = -4.14 nm
peak electron generation 1.054e+29 cm^-3 s^-1 at x = 4.05 nm
mean positions: holes -5.338 nm, electrons 4.255 nm
mean separation: deposited 9.593 nm, quadrature 9.592 nm
current density, algorithm 7.8142e+03 A/cm^2
current density, quadrature 7.8153e+03 A/cm^2
current density, wave equation 7.5889e+03 A/cm^2
algorithm/wave equation 1.0297
reverse bias (V), nonlocal J, local-field J (A/cm^2):
  -0.10   -2.137e+00    1.352e+03
   0.00    0.000e+00    2.538e+03
   0.10    1.357e+02    4.378e+03
   0.30    1.965e+03    1.081e+04
   0.50    7.814e+03    2.237e+04
mean field over the two mesh cells at the junction, mobile charge 0.922 MV/cm
J with mobile charge 4.9405e+03 A/cm^2, ratio 0.632
J ratio for gap lower by 0.05 eV 2.265
J ratio for light masses higher by 10 percent 0.708
mean endpoint shift from transverse momentum 0.348 nm
generated/dopant charge at 1e+07 cm/s: 9.75e-04
drop across 1e-07 ohm cm^2 contact 0.781 mV
largest band-edge energy gain after tunnelling 0.678 eV, gap 0.75 eV
tests ok
```
